# Second Basis-Function Derivatives in the GGA Exchange-Correlation Gradient: a numerical check

```python
"""Nuclear gradient of a GGA exchange-correlation energy in moving Gaussians.

Result under test, for rho = sum P_mn phi_m phi_n, sigma = |grad rho|^2 and
E_xc = integral f(rho, sigma), at fixed density matrix P:
  dE_xc/dA_i = -2 sum_(m on A, n) P_mn integral { f_rho phi_n d_i phi_m
      + 2 f_sigma sum_j d_j rho [phi_n d_i d_j phi_m + d_i phi_m d_j phi_n] }
A is a nuclear position; f_rho and f_sigma are partial derivatives of f.
The total gradient also needs the overlap term -tr(W dS/dA), W = P F P / 2,
and, if the quadrature grid moves with the atoms, the grid response.
Internal units are hartree and bohr; output is in eV and angstrom.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.linalg import eigh
from pyscf import gto, scf
from pyscf.dft import libxc

HARTREE = physical_constants["Hartree energy in eV"][0]
BOHR = physical_constants["Bohr radius"][0] * 1e10
FORCE = HARTREE / BOHR
SYMBOLS = ["O", "H", "H"]
LABELS = ["O ", "Ha", "Hb"]
N_OCC = 5
STEP = 2e-4  # nuclear displacement in bohr for central differences
SECOND = [[4, 5, 6], [5, 7, 8], [6, 8, 9]]  # positions of d_i d_j phi
R_ANG = np.array([[0, 0, 0], [0, 0.80, 0.60], [0, -0.88, 0.66]], float)
R0 = R_ANG / BOHR


def make_mol(R):
    atoms = [(s, tuple(float(c) for c in x)) for s, x in zip(SYMBOLS, R)]
    return gto.M(atom=atoms, unit="Bohr", basis="6-31g", verbose=0)


def build_grid(R, n_rad, n_theta):
    """Atom-attached product grids joined by Becke weights."""
    t = np.pi * np.arange(1, n_rad + 1) / (n_rad + 1)
    x = np.cos(t)
    r = (1 + x) / (1 - x)
    w_r = np.pi / (n_rad + 1) * np.sin(t) * 2 / (1 - x)**2 * r**2
    keep = r < 15.0
    r, w_r = r[keep], w_r[keep]
    c, w_c = np.polynomial.legendre.leggauss(n_theta)
    s = np.sqrt(1 - c * c)
    phi = np.pi * np.arange(2 * n_theta) / n_theta
    unit = np.stack([np.outer(s, np.cos(phi)), np.outer(s, np.sin(phi)),
                     np.outer(c, np.ones_like(phi))], -1).reshape(-1, 3)
    w_ang = np.repeat(w_c * np.pi / n_theta, 2 * n_theta)
    local = (r[:, None, None] * unit[None]).reshape(-1, 3)
    w_local = np.outer(w_r, w_ang).ravel()
    n_at = len(R)
    points = np.concatenate([center + local for center in R])
    owner = np.repeat(np.arange(n_at), len(local))
    dist = [np.linalg.norm(points - center, axis=1) for center in R]
    cell = np.ones((n_at, len(points)))
    for a in range(n_at):
        for b in range(n_at):
            if a != b:
                mu = (dist[a] - dist[b]) / np.linalg.norm(R[a] - R[b])
                for _ in range(3):
                    mu = mu * (1.5 - 0.5 * mu * mu)
                cell[a] *= 0.5 * (1 - mu)
    share = cell[owner, np.arange(len(points))] / cell.sum(0)
    return points, np.tile(w_local, n_at) * share, owner


def rowdot(a, b):
    return np.einsum("gm,gm->g", a, b)


def density(ao, P):
    """Density and its three Cartesian derivatives at the grid points."""
    t = ao[0] @ P
    return np.array([rowdot(t, ao[0])]
                    + [2 * rowdot(t, ao[k]) for k in (1, 2, 3)])


def functional(rho, deriv=1):
    """PBE energy per volume, f_rho, f_sigma and second derivatives."""
    exc, v, second, _ = libxc.eval_xc("PBE,PBE", rho, spin=0, deriv=deriv)
    return rho[0] * exc, v[0], v[1], second


def xc_energy(mol, P, points, weights):
    ao = mol.eval_gto("GTOval_sph_deriv1", points)
    return weights @ functional(density(ao, P))[0]


def xc_matrix(ao, P, weights):
    rho = density(ao, P)
    f, f_rho, f_sigma, _ = functional(rho)
    half = ao[0] * (0.5 * weights * f_rho)[:, None]
    for k in (1, 2, 3):
        half = half + ao[k] * (2 * weights * f_sigma * rho[k])[:, None]
    V = ao[0].T @ half
    return weights @ f, V + V.T


def core_hamiltonian(mol):
    return mol.intor("int1e_kin") + mol.intor("int1e_nuc")


def rest_energy(mol, P):
    """All energy terms other than exchange-correlation."""
    J = np.einsum("ijkl,kl->ij", mol.intor("int2e"), P)
    return np.sum(P * (core_hamiltonian(mol) + 0.5 * J)) + mol.energy_nuc()


def solve_ks(R, points, weights, P):
    """Self-consistent PBE energy, density matrix and W."""
    mol = make_mol(R)
    S, h, eri = mol.intor("int1e_ovlp"), core_hamiltonian(mol), mol.intor("int2e")
    ao = mol.eval_gto("GTOval_sph_deriv1", points)
    focks, errors = [], []
    for _ in range(80):
        e_xc, V = xc_matrix(ao, P, weights)
        J = np.einsum("ijkl,kl->ij", eri, P)
        F = h + J + V
        energy = np.sum(P * (h + 0.5 * J)) + e_xc + mol.energy_nuc()
        error = F @ P @ S - S @ P @ F
        idempotent = np.abs(P @ S @ P - 2 * P).max() < 1e-8
        if np.abs(error).max() < 1e-7 and idempotent:
            return energy, P, 0.5 * P @ F @ P
        focks, errors = (focks + [F])[-7:], (errors + [error])[-7:]
        n = len(focks)
        B = np.array([[np.sum(a * b) for b in errors] for a in errors])
        A = np.ones((n + 1, n + 1))
        A[:n, :n] = B / np.abs(B).max()
        A[n, n] = 0
        rhs = np.zeros(n + 1)
        rhs[n] = 1
        coef = np.linalg.lstsq(A, rhs, rcond=None)[0][:n]
        mixed = sum(c * X for c, X in zip(coef, focks))
        C = eigh(mixed, S)[1][:, :N_OCC]
        P = 2 * C @ C.T
    raise RuntimeError("self-consistency not reached")


def density_derivatives(mol, P, points):
    """Nuclear derivatives of rho and of grad rho, the latter in two pieces."""
    ao = mol.eval_gto("GTOval_sph_deriv2", points)
    T = [ao[k] @ P for k in range(4)]
    n_at, n_pt = mol.natm, len(points)
    d_rho = np.zeros((n_at, 3, n_pt))
    hess = np.zeros((n_at, 3, 3, n_pt))
    prod = np.zeros((n_at, 3, 3, n_pt))
    for a, (lo, hi) in enumerate(mol.aoslice_by_atom()[:, 2:4]):
        for i in range(3):
            first = ao[1 + i][:, lo:hi]
            d_rho[a, i] = -2 * rowdot(first, T[0][:, lo:hi])
            for j in range(3):
                two = ao[SECOND[i][j]][:, lo:hi]
                hess[a, i, j] = -2 * rowdot(two, T[0][:, lo:hi])
                prod[a, i, j] = -2 * rowdot(first, T[1 + j][:, lo:hi])
    return density(ao, P), d_rho, hess, prod


def gradient_integrands(rho, d_rho, hess, prod):
    """Pointwise f and the three parts of its nuclear derivative."""
    f, f_rho, f_sigma, _ = functional(rho)
    parts = np.stack([
        f_rho * d_rho,
        2 * f_sigma * np.einsum("jg,aijg->aig", rho[1:], hess),
        2 * f_sigma * np.einsum("jg,aijg->aig", rho[1:], prod)])
    return f, parts


def shifted(a, i, h):
    R = R0.copy()
    R[a, i] += h
    return R


def central(function):
    """Central difference of function(R) for every nuclear coordinate."""
    rows = [[(function(shifted(a, i, STEP)) - function(shifted(a, i, -STEP)))
             / (2 * STEP) for i in range(3)] for a in range(3)]
    return np.array(rows)


def grid_response(size, f, parts, weights, owner):
    """Derivative caused by moving points and changing weights."""
    d_weights = central(lambda R: build_grid(R, *size)[1])
    response = d_weights @ f
    grad_f = -parts.sum(axis=(0, 1))  # spatial gradient of f
    for a in range(3):
        mine = owner == a
        response[a] += grad_f[:, mine] @ weights[mine]
    return response


# Self-consistent reference on the working grid
WORK = (40, 12)
mol0 = make_mol(R0)
points, weights, owner = build_grid(R0, *WORK)
guess = np.array(scf.hf.init_guess_by_minao(mol0))
energy0, P0, W0 = solve_ks(R0, points, weights, guess)

# XC matrix against the change of E_xc with the density matrix
ao0 = mol0.eval_gto("GTOval_sph_deriv1", points)
V0 = xc_matrix(ao0, P0, weights)[1]
D, t = guess - P0, 1e-3
slope = (xc_energy(mol0, P0 + t * D, points, weights)
         - xc_energy(mol0, P0 - t * D, points, weights)) / (2 * t)
assert abs(slope - np.sum(V0 * D)) < 1e-5  # finite-step error of order t^2

# Explicit XC gradient against energy differences, fixed P and fixed grid
f0, parts0 = gradient_integrands(*density_derivatives(mol0, P0, points))
xc_parts = parts0 @ weights
xc_grad = xc_parts.sum(0)
xc_fd = central(lambda R: xc_energy(make_mol(R), P0, points, weights))
dev_xc = np.abs(xc_grad - xc_fd).max()
assert dev_xc < 1e-6
assert np.abs(xc_parts[1]).max() > 1e-3
dev_no_hess = np.abs(xc_grad - xc_parts[1] - xc_fd).max()
assert dev_no_hess > 100 * dev_xc

# Total gradient against reconverged energies
rest_grad = central(lambda R: rest_energy(make_mol(R), P0))
d_overlap = central(lambda R: make_mol(R).intor("int1e_ovlp"))
overlap_grad = -np.einsum("aimn,mn->ai", d_overlap, W0)
total_fixed = rest_grad + xc_grad + overlap_grad
response_work = grid_response(WORK, f0, parts0, weights, owner)
total_grad = total_fixed + response_work


def scf_slope(a, i, moving):
    values = []
    for h in (STEP, -STEP):
        R = shifted(a, i, h)
        grid = build_grid(R, *WORK)[:2] if moving else (points, weights)
        values.append(solve_ks(R, grid[0], grid[1], P0)[0])
    return (values[0] - values[1]) / (2 * STEP)


dev_total = 0.0
for a, i in [(0, 1), (2, 1), (2, 2)]:
    dev_total = max(dev_total, abs(scf_slope(a, i, False) - total_fixed[a, i]))
assert dev_total < 3e-6
slope_moving = scf_slope(2, 1, True)
dev_moving = abs(slope_moving - total_grad[2, 1])
assert dev_moving < 3e-6
assert np.abs(total_grad[:, 0]).max() < 1e-6  # planar molecule
assert np.abs(total_grad.sum(0)).max() < 1e-5

# Grid response at fixed P on three grids
table = []
for size in [(20, 6), WORK, (60, 20)]:
    pts, wts, own = build_grid(R0, *size)
    rho, d_rho, hess, prod = density_derivatives(mol0, P0, pts)
    f, parts = gradient_integrands(rho, d_rho, hess, prod)
    fixed = (parts @ wts).sum(0)
    response = grid_response(size, f, parts, wts, own)
    assert np.abs((fixed + response).sum(0)).max() < 3e-6
    if size == (20, 6):
        def rebuilt(R):
            p, w, _ = build_grid(R, *size)
            return xc_energy(make_mol(R), P0, p, w)
        dev_rebuilt = np.abs(central(rebuilt) - fixed - response).max()
        assert dev_rebuilt < 3e-6
    table.append((size, len(pts), wts @ rho[0], np.abs(response).max(),
                  np.abs(fixed.sum(0)).max()))
assert table[2][3] < table[0][3] / 5 and table[2][4] < table[0][4] / 5
assert table[2][4] < 5e-4 and abs(table[2][2] - 2 * N_OCC) < 1e-3

# Integrated-by-parts form on the finest grid, with the local potential v_xc
rho_ij = -(hess + prod).sum(0)
_, f_rho, f_sigma, f2 = functional(rho, deriv=2)
grad_sigma = 2 * np.einsum("jg,ijg->ig", rho[1:], rho_ij)
grad_f_sigma = f2[1] * rho[1:] + f2[2] * grad_sigma
v_xc = f_rho - 2 * (f_sigma * np.einsum("iig->g", rho_ij)
                    + np.sum(grad_f_sigma * rho[1:], axis=0))
v_xc = np.where(rho[0] > 1e-9, v_xc, 0.0)  # empty tail carries no weight
strong = d_rho @ (wts * v_xc)
dev_strong = np.abs(strong - fixed).max()
assert dev_strong < 5e-4  # quadrature error of two different integrands
hess_sum = np.abs((parts[1] @ wts).sum(0)).max()
assert hess_sum > 10 * table[2][4]

# Output
print("Water, PBE/6-31G, spherical Gaussians, planar in y-z")
for name, x in zip(LABELS, R_ANG):
    print(f"position {name} (x, y, z): {x[0]:.2f} {x[1]:.2f} {x[2]:.2f} angstrom")
bond = R_ANG[2] - R_ANG[0]
length = np.linalg.norm(bond)
print(f"O-Ha distance: {np.linalg.norm(R_ANG[1] - R_ANG[0]):.2f} angstrom")
print(f"O-Hb distance: {length:.2f} angstrom")
print(f"basis functions: {mol0.nao_nr()}; working grid points: {len(points)}")
print(f"total energy: {energy0 * HARTREE:.4f} eV")
print(f"XC energy: {weights @ f0 * HARTREE:.4f} eV")
print("Gradients dE/dA, components (y, z), in eV/angstrom, working grid:")
rows = [("XC, f_rho part", xc_parts[0]),
        ("XC, second-derivative part", xc_parts[1]),
        ("XC, first-derivative product part", xc_parts[2]),
        ("XC explicit, sum of parts", xc_grad),
        ("non-XC explicit", rest_grad),
        ("overlap term -tr(W dS)", overlap_grad),
        ("grid response", response_work),
        ("total", total_grad)]
for title, g in rows:
    text = "; ".join(f"{n.strip()} {v[1] * FORCE:.5f} {v[2] * FORCE:.5f}"
                     for n, v in zip(LABELS, g))
    print(f"{title}: {text}")
along = total_grad[2] @ bond / length
print(f"total gradient of Hb along O-Hb: {along * FORCE:.4f} eV/angstrom"
      f" = {along:.6f} hartree/bohr")
print(f"XC second-derivative part of Hb along O-Hb: "
      f"{xc_parts[1][2] @ bond / length * FORCE:.4f} eV/angstrom")
print(f"Hb y, reconverged energies, moving grid: "
      f"{slope_moving * FORCE:.5f} eV/angstrom")
print(f"nuclear step of differences: {STEP * BOHR:.3e} angstrom")
print("Largest deviations in eV/angstrom:")
for title, v in [("XC formula - differences, fixed grid", dev_xc),
                 ("same without second derivatives", dev_no_hess),
                 ("XC with grid response - differences, coarse grid", dev_rebuilt),
                 ("total - reconverged energies, fixed grid", dev_total),
                 ("total - reconverged energies, moving grid", dev_moving),
                 ("integrated by parts - formula, finest grid", dev_strong)]:
    print(f"{title}: {v * FORCE:.2e}")
print("Grids at fixed P; response and atom sum are largest components:")
for size, n, electrons, resp, total in table:
    print(f"{size[0]} radial x {size[1]} polar, {n} points: "
          f"electrons {electrons:.6f}; response {resp * FORCE:.2e} eV/angstrom; "
          f"atom sum of XC formula {total * FORCE:.2e} eV/angstrom")
print(f"atom sum of second-derivative part, finest grid: "
      f"{hess_sum * FORCE:.4f} eV/angstrom")
print("tests ok")
```

Printed output:

```
Water, PBE/6-31G, spherical Gaussians, planar in y-z
position O  (x, y, z): 0.00 0.00 0.00 angstrom
position Ha (x, y, z): 0.00 0.80 0.60 angstrom
position Hb (x, y, z): 0.00 -0.88 0.66 angstrom
O-Ha distance: 1.00 angstrom
O-Hb distance: 1.10 angstrom
basis functions: 13; working grid points: 29376
total energy: -2075.9979 eV
XC energy: -250.0957 eV
Gradients dE/dA, components (y, z), in eV/angstrom, working grid:
XC, f_rho part: O -1.24699 -14.24742; Ha 10.45588 7.43488; Hb -9.17806 6.36698
XC, second-derivative part: O -0.06604 -1.37270; Ha 0.10324 0.07538; Hb -0.06108 0.04141
XC, first-derivative product part: O 0.03333 1.90086; Ha -0.17594 -0.11604; Hb 0.13935 -0.09455
XC explicit, sum of parts: O -1.27970 -13.71926; Ha 10.38318 7.39422; Hb -9.09979 6.31383
non-XC explicit: O 2.32520 -0.22776; Ha -2.27756 -0.74608; Hb -0.04764 0.97384
overlap term -tr(W dS): O 1.35058 11.93421; Ha -7.62831 -6.55653; Hb 6.27773 -5.37767
grid response: O -0.00402 0.00866; Ha 0.00225 0.00025; Hb -0.00193 0.00230
total: O 2.39206 -2.00415; Ha 0.47956 0.09186; Hb -2.87162 1.91229
total gradient of Hb along O-Hb: 3.4447 eV/angstrom = 0.066988 hartree/bohr
XC second-derivative part of Hb along O-Hb: 0.0737 eV/angstrom
Hb y, reconverged energies, moving grid: -2.87162 eV/angstrom
nuclear step of differences: 1.058e-04 angstrom
Largest deviations in eV/angstrom:
XC formula - differences, fixed grid: 2.59e-07
same without second derivatives: 1.37e+00
XC with grid response - differences, coarse grid: 3.48e-07
total - reconverged energies, fixed grid: 3.37e-07
total - reconverged energies, moving grid: 4.74e-07
integrated by parts - formula, finest grid: 5.41e-04
Grids at fixed P; response and atom sum are largest components:
20 radial x 6 polar, 3672 points: electrons 10.000446; response 1.85e-01 eV/angstrom; atom sum of XC formula 2.35e-01 eV/angstrom
40 radial x 12 polar, 29376 points: electrons 9.999997; response 8.66e-03 eV/angstrom; atom sum of XC formula 1.12e-02 eV/angstrom
60 radial x 20 polar, 122400 points: electrons 10.000000; response 3.92e-04 eV/angstrom; atom sum of XC formula 2.65e-04 eV/angstrom
atom sum of second-derivative part, finest grid: 1.2533 eV/angstrom
tests ok
```
